# Deriving the Dudarev DFT+U functional by averaging over orbital mixings: a numerical check

```python
"""Dudarev DFT+U for an f shell (Hartree atomic units). Tested:
U, J from quadrature of the Coulomb tensor; Wick energy and FLL double counting
from the many-body Hamiltonian; unitary average (exact finite group and Haar
sampling) against the closed forms; potential (U-J)(1/2-n) by finite differences."""
import numpy as np, sympy as sp
from math import factorial, pi, sqrt
from itertools import combinations
from scipy.special import lpmv
from scipy.linalg import expm
from scipy.constants import physical_constants
EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)
l = 3; M = 2*l + 1; ms = list(range(-l, l + 1)); I = np.eye(M)
F = {0: 0.22, 2: 0.31, 4: 0.21, 6: 0.15}

# Coulomb tensor V[1,2,3,4] = <12|V|34> by angular quadrature
x, wx = np.polynomial.legendre.leggauss(16); phi = 2*pi*np.arange(32)/32
wt = wx[:, None]*(2*pi/32)*np.ones(32)
def ylm(k, m):
    a = abs(m)
    y = sqrt((2*k+1)/(4*pi)*factorial(k-a)/factorial(k+a))*lpmv(a, k, x)[:, None]*np.exp(1j*a*phi)
    return y if m >= 0 else (-1)**a*y.conj()
Y = np.array([ylm(l, m) for m in ms]); A = {}
for k in F:
    G = [np.einsum('atp,tp,ctp->ac', Y.conj(), wt*ylm(k, q), Y) for q in range(-k, k+1)]
    A[k] = 4*pi/(2*k+1)*sum(np.einsum('ac,db->abcd', g, g.conj()) for g in G).real
V = sum(F[k]*A[k] for k in F)
def UJ(T):
    d, e = np.einsum('abab', T), np.einsum('abba', T)
    return d/M**2, d/M**2 - (d - e)/(M*(M-1))
t = sp.symbols('t')
cJ = {k: sp.Rational(M, M-1)*sp.integrate(sp.expand(sp.legendre(l, t)**2*sp.legendre(k, t)), (t, -1, 1))/2
      for k in (2, 4, 6)}
assert cJ == {2: sp.Rational(2, 45), 4: sp.Rational(1, 33), 6: sp.Rational(50, 1287)}
for k in cJ: assert np.allclose(UJ(A[k]), (0, float(cJ[k])), atol=1e-12)
U = F[0]; J = sum(float(cJ[k])*F[k] for k in cJ); Ue = U - J
assert np.allclose(UJ(V), (U, J), atol=1e-12)
alpha, beta = U - J/(M+1), J*M/(M+1)

# Hartree-Fock energy from the definition, for stacks of matrices
Vd = V.transpose(0, 2, 1, 3).reshape(M*M, M*M); Vx = V.transpose(0, 3, 1, 2).reshape(M*M, M*M)
vec = lambda n: np.swapaxes(n, -1, -2).reshape(-1, M*M)
form = lambda a, T, b: np.sum((a @ T)*b, axis=1).real
def e_hf(nu, nd):
    a, b = vec(nu), vec(nd)
    return 0.5*(form(a+b, Vd, a+b) - form(a, Vx, a) - form(b, Vx, b))
rot = lambda W, n: W @ n @ np.swapaxes(W.conj(), -1, -2)
tr = lambda a: np.trace(a).real
# derived closed forms
e_avg = lambda nu, nd: U*tr(nu)*tr(nd) + Ue/2*sum(tr(n)**2 - tr(n @ n) for n in (nu, nd))
e_dc = lambda a, b: U/2*(a+b)*(a+b-1) - J/2*(a*(a-1) + b*(b-1))
e_dud = lambda nu, nd: Ue/2*sum(tr(n - n @ n) for n in (nu, nd))
extra = lambda nu, nd: beta*(tr(nu @ nd) - tr(nu)*tr(nd)/M)
pot = lambda n: Ue*(I/2 - n)
def unitary(d, count=1):
    q, r = np.linalg.qr(rng.normal(size=(count, d, d)) + 1j*rng.normal(size=(count, d, d)))
    dg = np.einsum('kii->ki', r)
    return q*(dg/abs(dg))[:, None, :]

# many-body Hamiltonian in a sector (bits 0..6 up, 7..13 down)
sign = lambda s, i: -1 if bin(s & ((1 << i) - 1)).count('1') % 2 else 1
def sector(a, b):
    occ = [u + tuple(M + j for j in d) for u in combinations(range(M), a) for d in combinations(range(M), b)]
    idx = {sum(1 << i for i in o): n for n, o in enumerate(occ)}
    H = np.zeros((len(occ), len(occ)))
    for st, col in idx.items():
        for r in occ[col]:
            for s in occ[col]:
                if r == s: continue
                s1 = st ^ (1 << r); g = sign(st, r)*sign(s1, s); s2 = s1 ^ (1 << s)
                for q0 in range(M):
                    q = q0 + M*(s//M)
                    if s2 >> q & 1: continue
                    s3 = s2 | (1 << q)
                    for p0 in range(M):
                        p = p0 + M*(r//M)
                        if s3 >> p & 1: continue
                        H[idx[s3 | (1 << p)], col] += 0.5*V[p0, q0, r % M, s % M]*g*sign(s2, q)*sign(s3, p)
    return occ, H
sect = {}
for a, b in ((2, 1), (3, 1)):
    occ, H = sector(a, b); ev = np.linalg.eigvalsh(H); sect[a, b] = ev
    assert abs(ev.mean() - e_dc(a, b)) < 1e-11
    Cu, Cd = unitary(M)[0][:, :a], unitary(M)[0][:, :b]
    amp = np.array([np.linalg.det(Cu[list(o[:a])])*np.linalg.det(Cd[[j - M for j in o[a:]]]) for o in occ])
    assert abs((amp.conj() @ H @ amp).real - e_hf(Cu @ Cu.conj().T, Cd @ Cd.conj().T)[0]) < 1e-11

# finite group: 49 shift/phase matrices times the 336 generated by Fourier and chirp
j = np.arange(M); w = np.exp(2j*pi/M)
gens = [w**np.outer(j, j)/sqrt(M), np.diag(w**(4*j*j % M))]
def key(W):
    f = W.ravel(); z = f[np.argmax(abs(f) > 1e-6)]
    return np.rint(1e5*(f*abs(z)/z).view(float)).astype(np.int64).tobytes()
E1 = I.astype(complex); seen = {key(E1): E1}; front = [E1]
while front:
    new = []
    for W in front:
        for g in gens:
            Z = g @ W; kz = key(Z)
            if kz not in seen: seen[kz] = Z; new.append(Z)
    front = new
SL = np.array(list(seen.values()))
PA = np.array([np.roll(I, a, axis=0) @ np.diag(w**(b*j % M)) for a in range(M) for b in range(M)])
GR = (PA[:, None] @ SL[None]).reshape(-1, M, M)
frame = np.mean(abs(np.einsum('kii->k', GR))**4)
assert len(SL) == 336 and abs(frame - 2) < 1e-10
def twirl(T, S): return sum(np.kron(W, W).conj().T @ T @ np.kron(W, W) for W in S)/len(S)
Vbar = twirl(twirl(V.reshape(M*M, M*M), PA), SL).reshape(M, M, M, M)
assert np.allclose(Vbar, alpha*np.einsum('ac,bd->abcd', I, I) + beta*np.einsum('ad,bc->abcd', I, I), atol=1e-12)
def avg_def(nu, nd):  # independent average; the cross term is bilinear, so it factorizes
    ru, rd, z = rot(GR, nu), rot(GR, nd), np.zeros((1, M, M))
    return e_hf(ru, z).mean() + e_hf(z, rd).mean() + form(vec(ru.mean(0)), Vd, vec(rd.mean(0)))[0]
eu_def = lambda nu, nd: avg_def(nu, nd) - e_dc(tr(nu), tr(nd))

# example matrices (index 1 is m=-2, index 5 is m=+2) and random ones
nu, nd = 0.05*I.copy(), 0.05*I.copy()
nu[1, 1] = nu[5, 5] = 0.48; nu[1, 5] = nu[5, 1] = -0.42; nd[1, 5] = nd[5, 1] = 0.03
ru, rd = (rot(unitary(M)[0], np.diag(rng.random(M))) for _ in range(2))
Lp = np.diag([sqrt(l*(l+1) - m*(m+1)) for m in ms[:-1]], -1)
R = expm(-1j*(0.7*(Lp + Lp.T)/2 + 0.4*(Lp - Lp.T)/2j + 1.1*np.diag(ms)))
for a, b in ((nu, nd), (ru, rd)):
    assert abs(e_hf(rot(R, a), rot(R, b))[0] - e_hf(a, b)[0]) < 1e-11    # SO(3) does nothing
    assert abs(avg_def(a, b) - e_avg(a, b)) < 1e-11
    assert abs(eu_def(a, b) - e_dud(a, b)) < 1e-11
    assert abs(e_hf(rot(GR, a), rot(GR, b)).mean() - e_avg(a, b) - extra(a, b)) < 1e-11
    h = rng.normal(size=(M, M)) + 1j*rng.normal(size=(M, M)); h = h + h.conj().T; e = 1e-3
    # quadratic energy: the central difference is exact up to rounding
    assert abs((eu_def(a + e*h, b) - eu_def(a - e*h, b))/(2*e) - tr(pot(a) @ h)) < 1e-8
    assert abs((eu_def(a, b + e*h) - eu_def(a, b - e*h))/(2*e) - tr(pot(b) @ h)) < 1e-8
K = 20000; smp = e_hf(rot(unitary(M, K), nu), rot(unitary(M, K), nd)); err = smp.std()/sqrt(K)
assert abs(smp.mean() - e_avg(nu, nd)) < 5*err    # five standard errors

# operator form in a 12-dimensional basis with fixed projectors
Ph = unitary(12)[0][:, :M]; Ps = unitary(12)[0][:, :4]; f = np.array([1.0, 0.8, 0.5, 0.2])
occm = lambda P, g: Ph.conj().T @ (P*g) @ P.conj().T @ Ph
Vop = Ph @ pot(occm(Ps, f)) @ Ph.conj().T
dP = np.zeros_like(Ps); dP[:, 1] = unitary(12)[0][:, 0]; df = np.array([0, 1e-4, 0, 0]); e = 1e-4
fd = (eu_def(occm(Ps + e*dP, f), rd) - eu_def(occm(Ps - e*dP, f), rd))/(2*e)
assert abs(fd - 2*f[1]*(dP[:, 1].conj() @ Vop @ Ps[:, 1]).real) < 1e-7    # O(e^2) error
fd = (eu_def(occm(Ps, f + df), rd) - eu_def(occm(Ps, f - df), rd))/(2*e)
assert abs(fd - (Ps[:, 1].conj() @ Vop @ Ps[:, 1]).real) < 1e-8
band = eu_def(nu, nd) - tr(pot(nu) @ nu) - tr(pot(nd) @ nd)
assert abs(band - Ue/2*(tr(nu @ nu) + tr(nd @ nd))) < 1e-11
Z = 0*I; loc = np.diag([1.0] + [0]*(M-1))
assert abs(eu_def(loc, Z)) < 1e-11 and abs(e_hf(I/M, Z)[0] - e_dc(1, 0) - 3*Ue/7) < 1e-11

def out(s, v): print(f"{s} = {v:.6f} Ha = {v*EV:.4f} eV")
row = lambda v: " ".join(f"{y:.6f}" for y in v)
print(f"l = {l}, M = {M}, 1 Ha = {EV:.6f} eV")
for k in F: out(f"input F{k}", F[k])
print("J coefficients of F2, F4, F6:", cJ[2], cJ[4], cJ[6])
print("J contributions of F2, F4, F6 (Ha):", row(float(cJ[k])*F[k] for k in cJ))
for s, v in (("U", U), ("J", J), ("U-J", Ue), ("(U-J)/2", Ue/2), ("alpha", alpha), ("beta", beta)): out(s, v)
print(f"group size = {len(GR)}, mean |Tr W|^4 = {frame:.6f}")
for (a, b), ev in sect.items():
    print(f"sector ({a},{b}): dim {len(ev)}, min {ev[0]:.6f}, max {ev[-1]:.6f}, mean {ev.mean():.6f}, FLL {e_dc(a, b):.6f} Ha")
print("input n_up: m=+-2 block diag 0.48, offdiag -0.42; other diag 0.05")
print("input n_dn: m=+-2 block diag 0.05, offdiag +0.03; other diag 0.05")
for s, n in (("up", nu), ("dn", nd)):
    print(f"eigenvalues n_{s}:", " ".join(f"{y:.2f}" for y in np.linalg.eigvalsh(n)))
    print(f"N_{s} = {tr(n):.4f}, Tr nn = {tr(n @ n):.4f}, Tr[n-nn] = {tr(n - n @ n):.4f} (dimensionless)")
    out(f"E_U spin {s}", Ue/2*tr(n - n @ n))
    p = pot(n)
    print(f"V_{s}: (2,2) {p[5, 5]:.6f}, (2,-2) {p[5, 1]:.6f}, other diag {p[0, 0]:.6f} Ha")
    print(f"eigenvalues V_{s} (Ha):", row(np.linalg.eigvalsh(p)))
print(f"N = {tr(nu + nd):.4f}, N_up N_dn = {tr(nu)*tr(nd):.4f}, Tr n_up n_dn = {tr(nu @ nd):.4f}")
eh, ed = e_hf(nu, nd)[0], e_dc(tr(nu), tr(nd))
out("E_HF unaveraged", eh); out("E_avg formula", e_avg(nu, nd)); out("E_avg finite group", avg_def(nu, nd))
print(f"E_avg Haar sampling ({K} samples) = {smp.mean():.6f} +- {err:.6f} Ha")
out("E_dc (FLL)", ed); out("E_U = E_avg - E_dc", e_dud(nu, nd))
out("extra term for common W", extra(nu, nd))
out("E_HF - E_dc (no average)", eh - ed); out("E_HF - E_avg (lost part)", eh - e_avg(nu, nd))
out("sum Tr[V n]", e_dud(nu, nd) - band); out("E_U - sum Tr[V n]", band)
out("one electron localized: E_U", e_dud(loc, Z))
out("  shift of full orbital", -Ue/2); out("  shift of empty orbital", Ue/2)
out("one electron spread 1/7: E_U", e_dud(I/M, Z)); out("  shift of each orbital", pot(I/M)[0, 0])
print("ALL CHECKS PASSED")
```

Printed output:

```
l = 3, M = 7, 1 Ha = 27.211386 eV
input F0 = 0.220000 Ha = 5.9865 eV
input F2 = 0.310000 Ha = 8.4355 eV
input F4 = 0.210000 Ha = 5.7144 eV
input F6 = 0.150000 Ha = 4.0817 eV
J coefficients of F2, F4, F6: 2/45 1/33 50/1287
J contributions of F2, F4, F6 (Ha): 0.013778 0.006364 0.005828
U = 0.220000 Ha = 5.9865 eV
J = 0.025969 Ha = 0.7067 eV
U-J = 0.194031 Ha = 5.2799 eV
(U-J)/2 = 0.097016 Ha = 2.6399 eV
alpha = 0.216754 Ha = 5.8982 eV
beta = 0.022723 Ha = 0.6183 eV
group size = 16464, mean |Tr W|^4 = 2.000000
sector (2,1): dim 147, min 0.538751, max 0.807877, mean 0.634031, FLL 0.634031 Ha
sector (3,1): dim 245, min 1.120845, max 1.405912, mean 1.242093, FLL 1.242093 Ha
input n_up: m=+-2 block diag 0.48, offdiag -0.42; other diag 0.05
input n_dn: m=+-2 block diag 0.05, offdiag +0.03; other diag 0.05
eigenvalues n_up: 0.05 0.05 0.05 0.05 0.05 0.06 0.90
N_up = 1.2100, Tr nn = 0.8261, Tr[n-nn] = 0.3839 (dimensionless)
E_U spin up = 0.037244 Ha = 1.0135 eV
V_up: (2,2) 0.003881, (2,-2) 0.081493, other diag 0.087314 Ha
eigenvalues V_up (Ha): -0.077612 0.085374 0.087314 0.087314 0.087314 0.087314 0.087314
eigenvalues n_dn: 0.02 0.05 0.05 0.05 0.05 0.05 0.08
N_dn = 0.3500, Tr nn = 0.0193, Tr[n-nn] = 0.3307 (dimensionless)
E_U spin dn = 0.032083 Ha = 0.8730 eV
V_dn: (2,2) 0.087314, (2,-2) -0.005821, other diag 0.087314 Ha
eigenvalues V_dn (Ha): 0.081493 0.087314 0.087314 0.087314 0.087314 0.087314 0.093135
N = 1.5600, N_up N_dn = 0.4235, Tr n_up n_dn = 0.0353
E_HF unaveraged = 0.164573 Ha = 4.4783 eV
E_avg formula = 0.165078 Ha = 4.4920 eV
E_avg finite group = 0.165078 Ha = 4.4920 eV
E_avg Haar sampling (20000 samples) = 0.165078 +- 0.000001 Ha
E_dc (FLL) = 0.095751 Ha = 2.6055 eV
E_U = E_avg - E_dc = 0.069327 Ha = 1.8865 eV
extra term for common W = -0.000573 Ha = -0.0156 eV
E_HF - E_dc (no average) = 0.068822 Ha = 1.8728 eV
E_HF - E_avg (lost part) = -0.000505 Ha = -0.0137 eV
sum Tr[V n] = -0.012690 Ha = -0.3453 eV
E_U - sum Tr[V n] = 0.082017 Ha = 2.2318 eV
one electron localized: E_U = 0.000000 Ha = 0.0000 eV
  shift of full orbital = -0.097016 Ha = -2.6399 eV
  shift of empty orbital = 0.097016 Ha = 2.6399 eV
one electron spread 1/7: E_U = 0.083156 Ha = 2.2628 eV
  shift of each orbital = 0.069297 Ha = 1.8857 eV
ALL CHECKS PASSED
```
